# Notes on III–V alloys in equilibrium with their melts, ending with InGaAs matched to InP

## Conventions

I work at fixed pressure and at a temperature $T$ common to both phases. Liquid mole fractions carry an index, $x_i$, and sum to one. Solid compositions are plain $x$ and $y$, as in $A_xB_{1-x}C_yD_{1-y}$, where $A,B$ sit on the group III sublattice and $C,D$ on the group V sublattice. Both sublattices are full and have equally many sites. Solid energies are per mole of formula units (one III atom and one V atom), liquid energies per mole of atoms. The activity $a_{ij}$ of compound $ij$ in the solid refers to the pure solid compound at the same $T$. The activity coefficients $\gamma_i$ refer to the pure liquid elements, and $\gamma_i^{sl}$ is the value in the stoichiometric liquid, $x_i=x_j=1/2$, at the same $T$.

## Problem 1. One compound against an arbitrary liquid

**Task.** Compound $ij$ melts congruently at $T_{ij}$ with entropy of fusion $\Delta S_{ij}$. I want its activity in a solid solution that coexists with a liquid containing $i$ and $j$. The premise is that the pure solid and its stoichiometric liquid have equal heat capacities between $T$ and $T_{ij}$.

**Solution.** Moving one $i$ and one $j$ together from the liquid to the solid must not change the total Gibbs energy:

$$\mu^0_{ij}+RT\ln a_{ij}=\mu_i^{l0}+\mu_j^{l0}+RT\ln(x_ix_j\gamma_i\gamma_j). \tag{1}$$

Here $\mu^0_{ij}$ belongs to the pure solid compound and $\mu_i^{l0}$ to the pure liquid element. I remove $\mu^0_{ij}$ by going through the stoichiometric liquid, whose potential per formula unit is

$$\mu^{sl}_{ij}=\mu_i^{l0}+\mu_j^{l0}+RT\ln\frac{\gamma_i^{sl}\gamma_j^{sl}}{4}.$$

At $T_{ij}$ this liquid and the pure solid have equal potentials. The temperature derivative of $\mu^{sl}_{ij}-\mu^0_{ij}$ is $-\Delta S_{ij}$, which the heat capacity premise makes constant. Integration from $T_{ij}$ to $T$ gives

$$\mu^{sl}_{ij}-\mu^0_{ij}=\Delta S_{ij}(T_{ij}-T)\equiv F_{ij}.$$

I insert $\mu^0_{ij}=\mu^{sl}_{ij}-F_{ij}$ into (1). The elemental potentials cancel, and

$$a_{ij}=4x_ix_j\,\frac{\gamma_i\gamma_j}{\gamma_i^{sl}\gamma_j^{sl}}\exp\!\left[\frac{\Delta S_{ij}(T_{ij}-T)}{RT}\right]. \tag{2}$$

A check on the factor 4: for the stoichiometric liquid at $T=T_{ij}$ the right side is 1, the activity of the pure compound.

## Problem 2. The regular liquid

**Task.** Give the liquid the excess Gibbs energy $G^E=\sum_{i<j}\alpha_{ij}x_ix_j$ per mole of atoms, with $\alpha_{ij}=\alpha_{ji}$, $\alpha_{ii}=0$ and each $\alpha_{ij}$ taken at the temperature $T$. Express (2) through the $\alpha_{ij}$.

**Solution.** For $n_i$ moles of each element and $n=\sum_i n_i$, the total excess energy is $\sum_{i<j}\alpha_{ij}n_in_j/n$. Its derivative with respect to $n_i$ is

$$RT\ln\gamma_i=\sum_j\alpha_{ij}x_j-G^E. \tag{3}$$

In the stoichiometric liquid of $i$ and $j$ alone, the sum is $\alpha_{ij}/2$ and $G^E=\alpha_{ij}/4$. Each element therefore has $RT\ln\gamma^{sl}=\alpha_{ij}/4$, and the product contributes $RT\ln(\gamma_i^{sl}\gamma_j^{sl})=\alpha_{ij}/2$. Equation (2) becomes

$$RT\ln a_{ij}=RT\ln(4x_ix_j\gamma_i\gamma_j)-\frac{\alpha_{ij}}2+F_{ij}. \tag{4}$$

The same substitution gives the potential of the pure solid, which I need in Problem 4:

$$\mu^0_{ij}=\mu_i^{l0}+\mu_j^{l0}-RT\ln4+\frac{\alpha_{ij}}2-F_{ij}. \tag{5}$$

## Problem 3. Compound activities in the quaternary solid

**Task.** Find $a_{AC}$, $a_{AD}$, $a_{BC}$ and $a_{BD}$ in $A_xB_{1-x}C_yD_{1-y}$. The premises are random mixing on each sublattice, a pair-weighted reference energy, and regular mixing terms $\beta$ (group III) and $\beta'$ (group V) that do not depend on the occupation of the other sublattice.

**Solution.** Under these premises the Gibbs energy per mole of formula units is

$$\begin{aligned}g={}&xy\,\mu^0_{AC}+x(1-y)\mu^0_{AD}+(1-x)y\,\mu^0_{BC}+(1-x)(1-y)\mu^0_{BD}\\&+RT[x\ln x+(1-x)\ln(1-x)+y\ln y+(1-y)\ln(1-y)]\\&+\beta x(1-x)+\beta' y(1-y).\end{aligned}$$

Suppose I add $\delta$ units of $AC$ to $N$ units of alloy. The amounts become $N+\delta$ units in total, $Nx+\delta$ atoms of $A$ and $Ny+\delta$ atoms of $C$. Differentiating $(N+\delta)g$ at $\delta=0$ gives

$$\mu_{AC}=g+(1-x)g_x+(1-y)g_y,$$

with subscripts $x,y$ on $g$ for partial derivatives. Replacing $A$ by $B$ changes the factor $1-x$ to $-x$. Replacing $C$ by $D$ changes $1-y$ to $-y$.

The reference part of $g$ is linear in $x$ and linear in $y$, but it contains the product $xy$ with coefficient

$$w=\mu^0_{AC}+\mu^0_{BD}-\mu^0_{AD}-\mu^0_{BC}. \tag{6}$$

A tangent plane to such a surface misses the corner $(1,1)$: it gives $\mu^0_{AC}-(1-x)(1-y)w$ there. The entropy terms give $RT\ln(xy)$, and the mixing terms give $\beta(1-x)^2+\beta'(1-y)^2$. Treating the other corners alike, I obtain

$$\begin{aligned}
RT\ln a_{AC}&=RT\ln(xy)-(1-x)(1-y)w+\beta(1-x)^2+\beta'(1-y)^2,\\
RT\ln a_{AD}&=RT\ln[x(1-y)]+(1-x)y\,w+\beta(1-x)^2+\beta'y^2,\\
RT\ln a_{BC}&=RT\ln[(1-x)y]+x(1-y)w+\beta x^2+\beta'(1-y)^2,\\
RT\ln a_{BD}&=RT\ln[(1-x)(1-y)]-xy\,w+\beta x^2+\beta'y^2.
\end{aligned}\tag{7}$$

The $w$ terms survive even when $\beta=\beta'=0$. They come from the reference energies of the four compounds.

## Problem 4. Three independent equations, and the value of $w$

**Task.** Equation (4) can be written for each of the four compounds. Show that one of the four is redundant, and express $w$ through liquid and fusion data.

**Solution.** Consider the exchange $AC+BD\rightleftharpoons AD+BC$. Both sides contain the same atoms. In the solid, the expressions for the potentials give

$$\mu_{AC}+\mu_{BD}=2g+(1-2x)g_x+(1-2y)g_y=\mu_{AD}+\mu_{BC}$$

for any differentiable $g(x,y)$. In the liquid, both sums equal $\mu_A+\mu_B+\mu_C+\mu_D$. Equality of solid and liquid potentials for three compounds therefore implies it for the fourth.

No further equation drops out. The potentials of $AC$, $AD$ and $BC$ are combinations of $g,g_x,g_y$ with coefficient rows $(1,1-x,1-y)$, $(1,1-x,-y)$ and $(1,-x,1-y)$. The determinant of these rows is $-1$, so no linear relation connects the three potentials identically. At chosen $T,x,y$ there are three equations for the three free liquid fractions.

For $w$ I put (5) into (6). The elemental potentials and the terms $RT\ln4$ cancel:

$$\begin{aligned}w={}&\tfrac12(\alpha_{AC}+\alpha_{BD}-\alpha_{AD}-\alpha_{BC})+\Delta S_{AD}(T_{AD}-T)+\Delta S_{BC}(T_{BC}-T)\\&-\Delta S_{AC}(T_{AC}-T)-\Delta S_{BD}(T_{BD}-T).\end{aligned}\tag{8}$$

I can check the sign without the solid model. Adding (4) for $AC$ and $BD$ and subtracting it for $AD$ and $BC$ removes all liquid fractions and their activity coefficients, leaving

$$RT\ln\frac{a_{AC}a_{BD}}{a_{AD}a_{BC}}=-w.$$

The same combination of (7) gives $-w[(1-x)(1-y)+xy+(1-x)y+x(1-y)]$. The bracket is 1, so the two agree. Had I left the $w$ terms out of (7), the four equations would contradict each other whenever $w\ne0$.

## Problem 5. The melt for InGaAs matched to InP at 920 K

**Task.** Find the Ga–In–As liquid that coexists at 920 K with unstrained $\mathrm{Ga}_x\mathrm{In}_{1-x}\mathrm{As}$ having the lattice parameter of InP.

**Solution.** I treat a model of this system. Its lattice parameters are assumed: 5.65 Å for GaAs, 6.06 Å for InAs and 5.87 Å for InP. With a lattice parameter linear in $x$, matching requires

$$x=\frac{a_{\rm InAs}-a_{\rm InP}}{a_{\rm InAs}-a_{\rm GaAs}},$$

where these three $a$ are lattice parameters. The result is $x=$ 0.463.

The thermodynamic parameters are assumed too:

| Compound | $T_{ij}$ (K) | $\Delta S_{ij}$ (J mol⁻¹ K⁻¹) | $\alpha_{ij}$ at $T$ (kJ/mol) |
|---|---|---|---|
| GaAs | 1500 | 70 | −14 |
| InAs | 1200 | 60 | −22 |

I further assume $\alpha_{\rm GaIn}=$ 4.5 kJ/mol in the liquid and $\beta=$ 10 kJ/mol in the solid. Since $g_{xx}=RT/[x(1-x)]-2\beta\ge4RT-2\beta$ for the ternary solid and $\beta<2RT$ here, the solid free energy is convex in $x$ and this solid does not unmix into two solids of the same model.

With $A$ = Ga, $B$ = In, $C$ = As and $y=1$, the $w$ terms vanish from the two arsenide lines of (7). Combining those lines with (4) gives

$$\begin{aligned}
RT\ln(4x_{\rm Ga}x_{\rm As}\gamma_{\rm Ga}\gamma_{\rm As})&=RT\ln x+\beta(1-x)^2+\tfrac12\alpha_{\rm GaAs}-F_{\rm GaAs}\equiv c_1,\\
RT\ln(4x_{\rm In}x_{\rm As}\gamma_{\rm In}\gamma_{\rm As})&=RT\ln(1-x)+\beta x^2+\tfrac12\alpha_{\rm InAs}-F_{\rm InAs}\equiv c_2.
\end{aligned}\tag{9}$$

The numbers are $c_1=$ −50.6 kJ/mol and $c_2=$ −30.4 kJ/mol.

To solve (9) I write $v=x_{\rm As}$ and let $r$ be the gallium share of the group III atoms in the liquid, so that $x_{\rm Ga}=r(1-v)$ and $x_{\rm In}=(1-r)(1-v)$. In the difference of the two equations $G^E$, $\gamma_{\rm As}$ and the logarithm of $v$ cancel:

$$RT\ln\frac r{1-r}+\alpha_{\rm GaIn}(1-2r)(1-v)+(\alpha_{\rm GaAs}-\alpha_{\rm InAs})v=c_1-c_2.$$

This is linear in $v$, hence

$$v=\frac{c_1-c_2-RT\ln[r/(1-r)]-\alpha_{\rm GaIn}(1-2r)}{\alpha_{\rm GaAs}-\alpha_{\rm InAs}-\alpha_{\rm GaIn}(1-2r)}. \tag{10}$$

I insert (10) into the second line of (9), with the activity coefficients from (3), and have one equation for $r$. A root with $v<1/2$ lies at $r=$ 0.0386. The model liquid is then

| Element | Liquid mole fraction |
|---|---|
| Ga | 0.0361 |
| In | 0.899 |
| As | 0.0644 |

Both lines of (9) hold at this composition. The gallium share of the group III atoms is larger in the solid than in the liquid by the factor $x/r=$ 12.0. A layer growing from a finite amount of this liquid at equilibrium therefore lowers the liquid's gallium share.

## Problem 6. Phosphorus from the substrate

**Task.** The liquid of Problem 5 touches InP. Decide whether the two are in equilibrium, and find how a trace of phosphorus divides between this liquid and the matched layer.

**Solution.** For pure solid InP in contact with a liquid, (1) and (4) give the driving force

$$\mu_{\rm In}+\mu_{\rm P}-\mu^0_{\rm InP}=RT\ln(4x_{\rm In}x_{\rm P}\gamma_{\rm In}\gamma_{\rm P})-\tfrac12\alpha_{\rm InP}+F_{\rm InP}.$$

It tends to $-\infty$ as $x_{\rm P}\to0$. The phosphorus-free liquid is thus not in equilibrium with InP, and dissolving some InP lowers the Gibbs energy.

A layer in equilibrium with the resulting liquid contains phosphorus, so it belongs to the quaternary with $D$ = P. I define the distribution coefficient

$$k=\lim_{x_{\rm P}\to0}\frac{1-y}{x_{\rm P}}$$

at fixed $T$. As $y\to1$ the matched $x$ and the other liquid fractions tend to those of Problem 5. The additional parameters are again assumed:

| Compound | $T_{ij}$ (K) | $\Delta S_{ij}$ (J mol⁻¹ K⁻¹) | $\alpha_{ij}$ at $T$ (kJ/mol) |
|---|---|---|---|
| GaP | 1750 | 70 | −7 |
| InP | 1350 | 60 | 3 |

To these I add an assumed $\alpha_{\rm AsP}=$ 6 kJ/mol in the liquid and an assumed $\beta'=$ 2 kJ/mol in the solid. Equation (8) gives $w=$ 17.5 kJ/mol.

Setting the InP line of (7) equal to (4) and letting $y\to1$, I find

$$k=\frac{4x_{\rm In}}{1-x}\exp\!\left[\frac{RT\ln(\gamma_{\rm In}\gamma_{\rm P})-\frac12\alpha_{\rm InP}+F_{\rm InP}+xw-\beta x^2-\beta'}{RT}\right]. \tag{11}$$

In the trace limit (3) reads $RT\ln\gamma_{\rm P}=\alpha_{\rm GaP}x_{\rm Ga}+\alpha_{\rm InP}x_{\rm In}+\alpha_{\rm AsP}x_{\rm As}-G^E$, with $G^E$ of the Ga–In–As liquid. The GaP line offers a second route:

$$k=\frac{4x_{\rm Ga}}{x}\exp\!\left[\frac{RT\ln(\gamma_{\rm Ga}\gamma_{\rm P})-\frac12\alpha_{\rm GaP}+F_{\rm GaP}-(1-x)w-\beta(1-x)^2-\beta'}{RT}\right]. \tag{12}$$

The two routes give $k=$ 449 and $k=$ 449. Their agreement is the redundancy of Problem 4 at work: GaAs, InAs and InP fix the equilibrium, and GaP follows. If I drop $w$ from both formulas, the GaP route exceeds the InP route by the factor $\exp(w/RT)=$ 9.85.

For arsenic, the ratio of its group V site fraction in the solid to its liquid mole fraction is $1/x_{\rm As}=$ 15.5. The value for phosphorus is larger. In this model, phosphorus dissolved from the substrate is therefore taken up by the matched layer more strongly, relative to its liquid fraction, than arsenic is.